# How Long Does a Silicon Channel Take to Drain in Charge Pumping?

**Question.** In a charge-pumping measurement the gate of an n-channel transistor is switched between inversion and accumulation. When it falls, the free electrons must leave through source and drain before holes reach the surface. How long does this take in a channel 10 µm long with an electron diffusivity of 10 cm²/s, how does the time scale with the device, and how slow must the gate edge be?

**Answer.** Electrons leave by diffusion, and without traps the late density falls by a factor $e$ every $L^2/(\pi^2D)$, about 10 ns here; emission from interface traps slows the last part of the tail. Emptying the channel well takes several such times: about 96 ns for the goal chosen below, for which a simple rule gives a gate edge of about 300 ns. These times scale as $L^2/D$.

## What has to drain, and why it matters

In inversion, electrons from source and drain fill the channel and the interface traps. In accumulation, holes from the substrate recombine with the electrons still held in traps. Each cycle moves a charge proportional to the trap density, and this is the wanted signal. Free electrons still in the channel when the holes arrive can recombine too. Their contribution depends on the channel length and the gate edge, and is called the geometric component.

Let $n(x,t)$ be the number of free electrons per unit area at position $x$ between the contacts at $x=0$ and $x=L$. The device is taken as uniform across its width, electrons leave at the contacts alone, and $D$ is constant. At $t=0$ the gate drops abruptly below threshold but not yet to flatband. The field made by the electrons themselves is left out at first and restored below.

The particle flux is $F=-D\,\partial n/\partial x$. Conservation, $\partial n/\partial t=-\partial F/\partial x$, gives

$$\frac{\partial n}{\partial t}=D\,\frac{\partial^2 n}{\partial x^2},\qquad n(0,t)=n(L,t)=0 .$$

The boundary condition says that the contacts are perfect sinks. Below threshold the channel is a potential barrier for electrons in the source and drain, so the density they maintain at the channel ends falls exponentially with gate voltage. For the device and goal used below it is negligible only about 0.3 V or more below threshold. The gate must also stay more than about 0.46 V above flatband, the voltage that the initial electron charge drops across the oxide, or the surface is not depleted while the electrons are still there.

## The slowest decay

Try $n=X(x)\,\Theta(t)$. Dividing the equation by $X\Theta$ gives

$$\frac{1}{\Theta}\frac{d\Theta}{dt}=\frac{D}{X}\frac{d^2X}{dx^2}=-\lambda .$$

The left side depends on $t$ and the middle on $x$, so both equal a constant, called $-\lambda$. To find its sign, multiply $DX''=-\lambda X$ by $X$ and integrate over the channel. Integration by parts, with $X=0$ at the ends, gives $\lambda=D\int X'^2dx/\int X^2dx>0$. Every mode therefore decays, as $\Theta=e^{-\lambda t}$.

With $k=\sqrt{\lambda/D}$ the spatial solution is $X=A\sin kx+B\cos kx$. The condition at $x=0$ requires $B=0$; the one at $x=L$ requires $\sin kL=0$, so $k=m\pi/L$ with $m=1,2,3,\dots$ Hence

$$\lambda_m=\frac{m^2\pi^2D}{L^2},\qquad \tau_1=\frac{1}{\lambda_1}=\frac{L^2}{\pi^2D}.$$

Since 10 cm²/s equals 1 µm²/ns,

$$\tau_1=\frac{100\ \text{µm}^2}{\pi^2\times 1\ \text{µm}^2/\text{ns}}=10.1\ \text{ns}.$$

Diagonalizing the diffusion operator on a grid gives the same 10.132 ns as the unrounded formula. The slowest mode is present in every initial distribution: its shape $\sin(\pi x/L)$ is positive inside the channel, and a density is nowhere negative, so their overlap cannot vanish.

The time grows as the square of the length and inversely with diffusivity. In the same model a 1 µm channel has $\tau_1\approx0.10$ ns and a 100 µm channel about 1.0 µs.

If one contact floats and can store only little charge, or if there is one junction, as in a gated diode with a single adjoining junction, the far end reflects. The condition there is zero flux, $X'(L)=0$, so $\cos kL=0$ and the smallest $k$ is $\pi/(2L)$. The slowest time becomes

$$\tau_{\text{one}}=\frac{4L^2}{\pi^2D}=40.5\ \text{ns}.$$

The factor of four is that of a channel of length $2L$ drained at both ends, whose symmetric midpoint carries no flux. For a floating contact, "little" must be measured against the electrons still left, not against $n_0$. Its junction capacitance holds a charge that varies as $\ln n$ and is given back late. With the gate 0.4 V below threshold, a floating n⁺ contact 1 µm long on the substrate used below stores only 2% of the initial charge, yet the decay time grows to about 48, 110 and 770 ns at mean densities of $10^{10}$, $10^9$ and $10^8$ cm⁻².

## How much is left

Let the channel start with uniform density $n_0$. Write $n=\sum_m b_m\sin(m\pi x/L)\,e^{-\lambda_mt}$. Multiplying the initial condition by $\sin(m\pi x/L)$, integrating, and using $\int_0^L\sin^2(m\pi x/L)\,dx=L/2$ gives

$$b_m=\frac{2n_0}{L}\int_0^L\sin\frac{m\pi x}{L}\,dx=\frac{2n_0}{m\pi}(1-\cos m\pi).$$

This is $4n_0/(m\pi)$ for odd $m$ and zero for even $m$. The average of an odd sine over the channel is $2/(m\pi)$. The fraction of electrons remaining is therefore

$$S(t)=\sum_{m\ \text{odd}}\frac{8}{\pi^2m^2}\,e^{-m^2t/\tau_1}.$$

The next mode present, $m=3$, decays in $\tau_1/9=1.13$ ns. After one $\tau_1$ the first term alone gives $(8/\pi^2)e^{-1}=0.298$, which agrees with the full sum to the four printed digits. So 10 ns is the time in which the late density falls by a factor $e$; some 30% of the electrons are still there after it.

At very early times many modes contribute, and a different picture is simpler. Each contact then acts on a half-infinite channel. A function of $\xi=x/(2\sqrt{Dt})$ turns the diffusion equation into $n''(\xi)=-2\xi\,n'(\xi)$, so $n'\propto e^{-\xi^2}$. With $n=0$ at the contact and $n\to n_0$ far away, $n=n_0\,\mathrm{erf}(\xi)$. Its slope at $x=0$ is $n_0/\sqrt{\pi Dt}$, so the outward flux is $n_0\sqrt{D/(\pi t)}$. Integrating over time gives $2n_0\sqrt{Dt/\pi}$ lost per contact and unit width. Two contacts and an initial content $n_0L$ give

$$1-S\simeq\frac{4}{L}\sqrt{\frac{Dt}{\pi}} .$$

At 0.1 ns this is 7.14%, against 7.13% from the grid. The initial loss is quick because the electrons nearest the contacts have little distance to cover.

A third measure is the mean exit time. The fraction leaving per unit time is $-dS/dt$, so the mean is $\int_0^\infty t(-dS/dt)\,dt=\int_0^\infty S\,dt$ after integration by parts. Let $M(x)=\int_0^\infty n\,dt$. Integrating the diffusion equation over all time gives $-n_0=DM''$, hence $M=n_0x(L-x)/(2D)$. The channel average of $x(L-x)$ is $L^2/2-L^2/3=L^2/6$, so the mean exit time is $L^2/(12D)=8.3$ ns.

## How long until the geometric component is small

Take an interface-trap density of $10^{10}$ cm⁻² eV⁻¹ over a 0.6 eV window. The nominal trap signal is $6\times10^9$ electrons per cm² and cycle. Ask for a free-electron residue of 1% of this, $n_g=6\times10^7$ cm⁻², starting from $n_0=10^{12}$ cm⁻².

At late times $n_g=n_0(8/\pi^2)e^{-t/\tau_1}$, and solving for $t$ gives

$$t_g=\tau_1\ln\frac{8n_0}{\pi^2n_g}=10.13\ \text{ns}\times\ln(1.35\times10^4)=96\ \text{ns}.$$

This is 9.5 decay times. The length enters quadratically, while the densities enter through a logarithm: without traps a tenfold stricter goal costs $\tau_1\ln10=23$ ns more. With the traps of the last section it costs far more.

## The electrons' own field

An electron density of $10^{12}$ cm⁻² changes the potential under the gate appreciably. Let $\phi$ be the surface potential. At fixed gate voltage, a change $\delta\phi$ alters the charge on the oxide capacitance $C_{ox}$ and the depletion charge, whose capacitance is $C_d$. Charge balance reads

$$-C_{ox}\,\delta\phi=q\,\delta n+C_d\,\delta\phi
\quad\Rightarrow\quad
\delta\phi=-\frac{q\,\delta n}{C},\qquad C=C_{ox}+C_d .$$

More electrons make the surface more negative. Electrons drift towards higher potential, so with mobility $\mu$ the flux is

$$F=-D\frac{\partial n}{\partial x}+\mu n\frac{\partial\phi}{\partial x}
=-D\frac{\partial n}{\partial x}-\frac{\mu q}{C}\,n\frac{\partial n}{\partial x}.$$

The nondegenerate Einstein relation $\mu=qD/(k_BT)$ turns this into

$$F=-D\left(1+\frac{n}{n_s}\right)\frac{\partial n}{\partial x},\qquad n_s=\frac{Ck_BT}{q^2}.$$

Both terms have the same sign, so repulsion helps the electrons out. The formula assumes that potential and density vary slowly along the channel compared with the oxide and depletion thicknesses, and that $C_d$ is constant.

For a 10 nm oxide on p-type silicon doped to $10^{17}$ cm⁻³ at 300 K, $C_{ox}=0.345$ and $C_d=0.100$ µF/cm². With $k_BT/q=25.85$ mV,

$$n_s=\frac{0.445\times10^{-6}\times0.02585}{1.602\times10^{-19}}\ \text{cm}^{-2}=7.2\times10^{10}\ \text{cm}^{-2}.$$

Initially $n_0/n_s=13.9$, and the effective diffusivity is about 15 times $D$.

In the limit $n\gg n_s$ the equation becomes $\partial n/\partial t=(D/2n_s)\,\partial^2(n^2)/\partial x^2$. It admits a solution $n=(n_sL^2/Dt)\,g(x/L)$: the left side is then $-(n_sL^2/Dt^2)\,g$ and the right side $(n_sL^2/2Dt^2)(g^2)''$, so the time dependence cancels and leaves $-g=(g^2)''/2$. Here the density falls as $1/t$ and contains no $n_0$. This suggests that a heavily filled channel largely forgets its initial density before ordinary diffusion takes over at $n\lesssim n_s$.

The numerical solution of the drift-diffusion equation supports this: raising $n_0$ from $10^{12}$ to $10^{13}$ or $10^{14}$ cm⁻² lengthens the drain time by only about 1 ns. The goal is reached after 75 ns instead of 96 ns. Putting $n_s$ in place of $n_0$ in the logarithmic formula would give 70 ns; the remaining 5 ns correspond to an effective starting density of about $1.7\,n_s$. Late in the run the decay constant is again 10.13 ns, as it must be once $n/n_s$ is negligible. The self-field thus shortens the wait by about two decay times here and leaves the slowest time unchanged.

The quadratic scaling survives as well. With lengths in units of $L$ and times in units of $L^2/D$, the equation contains no parameter except $n_s$. At fixed $n_s$, $n_0$ and $n_g$ the drain time still goes as $L^2/D$.

## A gate edge of finite duration

A real gate falls over a time $t_f$ through an amplitude $\Delta V_G$. The useful interval lies between threshold $V_T$, where the contacts stop supplying many electrons, and flatband $V_{FB}$, where holes are taken to arrive. For a linear edge its duration is $t_f(V_T-V_{FB})/\Delta V_G$. Requiring this to equal $t_g$ gives

$$t_f=t_g\,\frac{\Delta V_G}{V_T-V_{FB}} .$$

The threshold is taken where the bands are bent by $2\phi_F$, with $\phi_F=0.417$ V. The depletion width is then $W=0.104$ µm, and

$$V_T-V_{FB}=2\phi_F+\frac{qN_AW}{C_{ox}}=0.833+0.482=1.315\ \text{V},$$

where $N_A$ is the doping. A 4 V amplitude gives $t_f=96.4\times4/1.315=293$ ns.

To examine this rule, the density $n_c$ at the contacts must follow the gate. With $C_d$ constant, the surface potential moves by $(C_{ox}/C)(V_G-V_T)-qn_c/C$. Equilibrium with the contact makes $n_c$ exponential in this potential divided by $k_BT/q$. Choosing the prefactor $n_s$ fixes the precise meaning of $V_T$ in this relation, and using $Ck_BT/q=qn_s$,

$$\ln\frac{n_c}{n_s}+\frac{n_c}{n_s}=\frac{C_{ox}(V_G-V_T)}{qn_s}.$$

At threshold $n_c\approx0.57\,n_s$. Identifying this $V_T$ with the one at $2\phi_F$ is an approximation: a Poisson–Boltzmann charge sheet holds $1.6\times10^{10}$ cm⁻² at $2\phi_F$ rather than $4.1\times10^{10}$ cm⁻². Using it, together with a bias-dependent $C_d$, changes the two residues found below from $4.0\times10^6$ to $3.0\times10^6$ cm⁻² and from $7.6\times10^{10}$ to $8.0\times10^{10}$ cm⁻². Well below threshold $n_c$ falls by a factor $e$ for each $qn_s/C_{ox}=33$ mV of gate voltage. The 293 ns edge moves at 13.7 mV/ns, so this takes 2.4 ns. That is shorter than $\tau_1$, and the contacts do act as sinks on the scale of the channel decay.

The drift-diffusion equation with this contact density, started in equilibrium at $n_0$ with the gate 0.55 V above threshold, leaves $4.0\times10^6$ cm⁻² at flatband. This is 15 times less than the goal, so the rule is cautious within this trap-free sheet model, where an edge of about 210 ns just meets the goal. The rule assumes $10^{12}$ cm⁻² at threshold, whereas most electrons have left by then. A uniform $0.57\,n_s$ at threshold, draining by diffusion alone for 96.4 ns, would leave $2.4\times10^6$ cm⁻², which is the right size. The lag of the channel behind its contacts accounts for most of the difference. At threshold the mean density is $9.0\times10^{10}$ cm⁻², about twice the contact value, and starting the same equation from a uniform $0.57\,n_s$ at threshold leaves only about $2.7\times10^6$ cm⁻².

The margin belongs to the sheet model. Over the last few tenths of a volt before flatband the surface well becomes too shallow to hold the electrons, and at flatband nearly all that remain have spilled deeper than 0.15 µm into the substrate. If none of these reached a contact, the residue would be up to 15 times larger for the 293 ns edge, which is about the goal, and up to 6.5 times larger for the 210 ns edge. The junctions collect part of them, so these factors are upper bounds.

A 20 ns edge, with all else held fixed, gives only 6.6 ns between threshold and flatband. The residue is then $7.6\times10^{10}$ cm⁻², or about 13 times the nominal trap signal. If all of it recombined, the measurement would chiefly report the channel geometry. Some of these electrons could still escape after flatband, so this is the charge at risk and not a prediction of the current.

## What the simple time leaves out

**Contacts.** A contact removes electrons at a finite speed $v$, so that $D|\partial n/\partial x|=vn$ at the channel end. The profile extrapolates to zero a distance $D/v$ outside, which lengthens the channel effectively to $L+2D/v$ when $D/v\ll L$. The one-way thermal speed $v=\sqrt{k_BT/2\pi m}$, with $m=0.19$ electron masses, is $6.2\times10^6$ cm/s. This raises $\tau_1$ to 10.2 ns. The choice overstates the extrapolation distance, since no electrons return from an absorbing contact: a kinetic treatment gives about 9 nm instead of 16 nm, and 10.17 instead of 10.20 ns. Depletion regions at the contacts act the other way. Removing one width $W$ at each end gives 9.7 ns, 4% below the original value. This is a low estimate: a two-dimensional Poisson solution with junctions 0.15 µm deep removes 0.14 to 0.16 µm at each end and gives 9.5 to 9.6 ns, about 6% below. In a 1 µm channel that is some 30% of the length, and the simple formula becomes crude.

**Loss and temperature.** A bulk lifetime of 1 µs would at most add its rate to $1/\tau_1$ and give 10.0 ns; in a depleted layer, where holes are scarce, steady recombination is slower by orders of magnitude. At 400 K, with mobility varying roughly as $T^{-1.5}$, the Einstein relation makes $D\propto T^{-0.5}$ and $\tau_1=11.7$ ns.

**High density and high field.** At $n_0$ degeneracy would raise $D/\mu$ by 13% if all electrons sat in the lowest subband of the two light valleys. At 300 K only about half do, and a triangular-well estimate with all valleys and subbands gives 3 to 5%. The correction fades as the channel empties. Electrons limited to $10^7$ cm/s would need 0.05 ns to cross half the channel, far less than the drain times found here; a crude limit of this size on the local speed lengthens the 75 ns drain time by 1 to 2 ns. The oxide field is 0.95 MV/cm in inversion and 2.1 MV/cm in accumulation (about 2.0 MV/cm once the band bending there is counted), well below the rough 10 MV/cm of oxide breakdown. The tunnelling probability in accumulation carries a factor of about $e^{-94}$ to $e^{-96}$, so leakage through an ideal oxide is negligible.

**Traps.** This effect changes the reading of the 1% goal. Traps release electrons into the channel while it drains. For the slowest mode, let $f(E)$ be the filled fraction of traps at depth $E$ below the conduction band, $c$ the capture coefficient and $e(E)$ the emission rate:

$$\frac{df}{dt}=cn(1-f)-e(E)f,\qquad
\frac{dn}{dt}=-\frac{n}{\tau_1}-D_{it}\int\frac{df}{dt}\,dE ,$$

where $D_{it}$ is the trap density per energy. The second term returns to the channel what the traps lose. With initially full traps, a rough cross-section of $10^{-15}$ cm², an electron layer 3 nm deep, an abrupt gate step and no self-field, the free density after 96 ns is $1.6\times10^8$ cm⁻², against $6\times10^7$ cm⁻² without traps. That is 2.7% of the nominal trap signal instead of 1%. The single-mode form overstates this somewhat: resolved along the channel the figure is about 2.4%, and it ranges from 2.1 to 2.6% for layer depths from 10 to 1.5 nm. With the 293 ns edge and the self-field, the free density at flatband is about $5\times10^7$ cm⁻², just under 1% of the nominal signal, and almost all of it is due to the traps. The traps also end the exponential decay. For the abrupt step without self-field, the local decay time is about 11 ns at 60 ns, 18 ns at 96 ns and 120 ns at 200 ns; the goal is reached after about 118 ns and a tenfold stricter one after about 440 ns.

The rate $e(E)=(2.8\times10^{11}\ \text{s}^{-1})\,e^{-qE/k_BT}$, with $E$ in volts, shows which traps can take part. Its inverse reaches 96 ns at a depth of 0.26 eV, so much deeper traps stay nearly full. Emission from the shallower ones also reduces the wanted signal below $6\times10^9$ cm⁻², because the 0.6 eV window was counted from the band edge. About $3.5\times10^9$ cm⁻² is still trapped after the abrupt step and $3.4\times10^9$ cm⁻² after the 293 ns edge, and against these the free residue is about 4% and 1.5%. The drain time $t_g$ therefore guarantees a small remnant of the original channel charge, but not a measurement accurate to 1%.

## Set beside a real transistor

These parameters are rough typical values for a long-channel silicon transistor with a good thermal oxide. The diffusivity corresponds to a mobility of 387 cm²/Vs, reasonable for electrons in a silicon inversion layer. The assumption most in doubt is that it stays constant while the channel empties: charged centres at the interface are screened less when few electrons remain, and the mobility can drop. The late decay time is inversely proportional to it, so half the mobility means 20 ns instead of 10 ns, and twice the drain time if the reduction holds throughout.

For the 10 µm silicon channel with both contacts grounded, the slowest diffusion time is thus about 10 ns, with corrections of up to about 6% at 300 K if the diffusivity is right. It governs the decay until trap emission takes over, at a few $10^8$ cm⁻² for the traps assumed here. A gate edge of about 300 ns suppresses the original channel charge for the stated oxide, doping, amplitude and 1% goal. For another length, with those held fixed, the edge should scale as $L^2$ as long as the contact depletion regions remain a small part of the channel. This holds for the original channel charge only. Trap emission and recapture have their own time scales, and with the edge scaled as $L^2$ the free residue in the trap model is about 0.5%, 0.85% and 1.2% of the nominal signal at 1, 10 and 100 µm. The main computed values are collected in the numerical output below.

## Numbers as computed

```
Channel length: 10.0 um
Diffusivity: 10.0 cm2/s = 1.000 um2/ns
Temperature: 300 K; thermal voltage: 25.85 mV
Mobility from Einstein relation: 387 cm2/Vs
Slowest decay time, formula: 10.132 ns
Slowest decay time, diagonalization: 10.132 ns
Second excited uniform-start mode (m=3): 1.126 ns
Slowest time with one contact floating: 40.53 ns
Mean exit time: 8.333 ns
Fraction left after one decay time: 0.2982
Same, slowest mode only: 0.2982
Fraction lost at 0.1 ns, grid: 0.0713
Same, early-time formula: 0.0714
Oxide thickness: 10.0 nm; doping: 1.0e+17 cm-3
Intrinsic density used: 1.0e+10 cm-3
Initial electron density: 1.00e+12 cm-2
Trap density: 1.0e+10 cm-2 eV-1; window: 0.6 eV
Trap signal per cycle: 6.00e+09 cm-2
Residual goal (1 percent): 6.00e+07 cm-2
Drain time needed, diffusion only: 96.4 ns
Same in decay times: 9.51
Oxide capacitance: 0.3453 uF/cm2
Depletion capacitance: 0.0998 uF/cm2
Depletion width: 0.1038 um; phi_F: 0.4167 V
Self-field density n_s: 7.182e+10 cm-2; n0/n_s: 13.92
Late decay time with self-field: 10.132 ns
Drain time needed with self-field: 74.9 ns
Threshold minus flatband: 1.315 V
High gate level above threshold: 0.552 V
Gate amplitude: 4.0 V
Fall time from the diffusion rule: 293 ns
Residual at flatband, that edge: 3.99e+06 cm-2
Residual at flatband, 20 ns edge: 7.59e+10 cm-2
Fast-edge residual / trap signal: 12.65
Contact exit speed: 6.17e+06 cm/s
Decay time with finite exit speed: 10.198 ns
Decay time, length less two depletion widths: 9.716 ns
Decay time with 1000 ns lifetime: 10.030 ns
Decay time at 400 K: 11.70 ns
Degeneracy factor on D/mobility at n0: 1.127
Half-channel transit at 1e+07 cm/s: 0.050 ns
Oxide field in inversion: 0.95 MV/cm
Oxide field in accumulation: 2.13 MV/cm
Tunnelling exponent in accumulation: 93.5
Oxide barrier: 3.1 eV; oxide mass: 0.42 m_e
Trap cross-section: 1e-15 cm2; speed: 1e+07 cm/s
Band density: 2.8e+19 cm-3; layer depth: 3.0 nm
Free density at drain time with traps: 1.61e+08 cm-2
Same / trap signal: 2.68 percent
```
